# Kick-Out Diffusion of Gold Limited by Outdiffusion of Silicon Self-Interstitials: test program

```python
"""Kick-out diffusion of gold in dislocation-free silicon.

Result under test: when outdiffusion of self-interstitials I limits the uptake,
    D_eff = D_I CI_eq Cs_eq / Cs^2,
the limit r << c of (D_I CI_eq/Cs_eq) (1+r)/(c+r)^2, where
    c = Cs/Cs_eq,  r = D_I CI_eq/(D_i Ci_eq).
Cs: substitutional gold, Ci: interstitial gold, CI: self-interstitials,
CV: vacancies; the suffix _eq marks equilibrium values.
The full reaction-diffusion balances are integrated without any D_eff.
D_eff is then measured as gold uptake beyond a plane over the gradient.
Internal units: cm, s, cm^-3. Material parameters are rough typical values.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import erfinv

BASE = dict(Cs=1e16, CI=1e12, Ci=1e14, CV=1e13,      # equilibrium, cm^-3
            DI=3e-6, Di=3e-5, DV=3e-7,               # cm^2/s
            rho=0.0, vacancies=0.0)                  # cm^-2, switch
TEMPERATURE = 1273.0       # K
THICKNESS = 0.05           # cm
HOUR = 3600.0              # s
CAPTURE_RADIUS = 5e-8      # cm
CELLS = 150

# Half wafer, depth measured from the surface, cells finest at the surface.
edges = 0.5 * THICKNESS * np.linspace(0.0, 1.0, CELLS + 1) ** 2
width = np.diff(edges)
depth = 0.5 * (edges[1:] + edges[:-1])
spacing = np.diff(np.concatenate(([0.0], depth)))


def simulate(duration, **changes):
    """Normalized (Cs, CI, Ci, CV) at 0.95, 1 and 1.05 times the duration."""
    p = {**BASE, **changes}
    equilibrium = np.array([p["Cs"], p["CI"], p["Ci"], p["CV"]])
    mobility = np.array([0.0, p["DI"], p["Di"], p["DV"]]) * equilibrium
    kick_rate = 4 * np.pi * CAPTURE_RADIUS * p["DI"] * p["Cs"] * p["CI"]
    fill_rate = (p["vacancies"] * 4 * np.pi * CAPTURE_RADIUS
                 * (p["Di"] + p["DV"]) * p["Ci"] * p["CV"])
    sink_rate = p["DI"] * p["rho"] * p["CI"]

    def balance(_, flat):
        y = flat.reshape(CELLS, 4)
        padded = np.vstack((np.ones(4), y))
        flux = np.zeros((CELLS + 1, 4))
        flux[:-1] = -mobility * np.diff(padded, axis=0) / spacing[:, None]
        change = (flux[:-1] - flux[1:]) / width[:, None]
        s, self_i, gold_i, vac = y.T
        kick = kick_rate * (gold_i - s * self_i)
        fill = fill_rate * (gold_i * vac - s)
        change[:, 0] += kick + fill
        change[:, 1] += kick - sink_rate * (self_i - 1.0)
        change[:, 2] -= kick + fill
        change[:, 3] -= fill
        return (change / equilibrium).ravel()

    start = np.tile([0.0, 1.0, 0.0, 1.0], CELLS)
    times = duration * np.array([0.95, 1.0, 1.05])
    run = solve_ivp(balance, (0.0, times[-1]), start, method="LSODA",
                    t_eval=times, rtol=1e-6, atol=1e-9, lband=4, uband=4)
    assert run.success, run.message
    return times, run.y.T.reshape(3, CELLS, 4)


def measure_diffusivity(times, states, low, high):
    """Uptake beyond each plane over the gradient, for low < c < high."""
    s = states[:, :, 0]
    uptake = (s[2] - s[0]) / (times[2] - times[0]) * width
    inward_flux = np.cumsum(uptake[::-1])[::-1][1:]
    gradient = -np.diff(s[1]) / spacing[1:]
    c = 0.5 * (s[1, 1:] + s[1, :-1])
    keep = (c > low) & (c < high)
    assert keep.sum() >= 8
    return c[keep], inward_flux[keep] / gradient[keep]


def log_slope(c, diffusivity):
    return np.polyfit(np.log(c), np.log(diffusivity), 1)[0]


def worst(measured, predicted):
    return np.max(np.abs(measured / predicted - 1.0))


def wafer_formula(time, fraction=0.0):
    """Cs/Cs_eq at fraction = 2x/L from the midplane."""
    a = BASE["DI"] * BASE["CI"] * BASE["Cs"]
    middle = 2 / THICKNESS * np.sqrt(np.pi * a * time) / BASE["Cs"]
    return middle * np.exp(erfinv(fraction) ** 2)


d_unit = BASE["DI"] * BASE["CI"] / BASE["Cs"]
r = BASE["DI"] * BASE["CI"] / (BASE["Di"] * BASE["Ci"])

# The closed wafer solution must satisfy u_t = A u^2 u_xx, with u = 1/Cs.
x, t, L, A = sp.symbols("x t L A", positive=True)
u = L / (2 * sp.sqrt(sp.pi * A * t)) * sp.exp(-sp.erfinv(2 * x / L) ** 2)
residual = sp.diff(u, t) - A * u**2 * sp.diff(u, x, 2)
for place in (sp.Rational(1, 5), sp.Rational(3, 5)):
    point = {x: place, t: sp.Rational(7, 5), L: 2, A: sp.Rational(3, 4)}
    assert abs(float(residual.subs(point).evalf(25))) < 1e-12
    assert abs(float(sp.diff(u, t).subs(point).evalf(25))) > 1e-3

# Worked example: outdiffusion of self-interstitials limits the uptake.
times, main = simulate(HOUR)
c_main, d_main = measure_diffusivity(times, main, 0.1, 0.9)
slope_main = log_slope(c_main, d_main)
error_main = worst(d_main, d_unit * (1 + r) / (c_main + r) ** 2)
assert abs(slope_main + 2) < 0.05
assert error_main < 0.04            # storage of mobile species is neglected
s_mid, self_mid, gold_mid, _ = main[1, -1]
assert abs(s_mid * self_mid / gold_mid - 1) < 0.01
assert abs(gold_mid - (1 - r * (self_mid - 1))) < 1e-3
assert abs(s_mid / wafer_formula(HOUR) - 1) < 0.08   # finite r and storage

# Deep in the limiting regime: same D_I CI_eq, less storage, faster gold.
ideal_time = 400.0
ideal_t, ideal = simulate(ideal_time, CI=1e10, DI=3e-4, Di=3e-4)
fractions = np.array([0.0, 0.5, 0.8])
ideal_c = np.interp(0.5 * THICKNESS * (1 - fractions), depth, ideal[1, :, 0])
error_ideal = worst(ideal_c, wafer_formula(ideal_time, fractions))
time_power = (np.log(ideal[2, -1, 0] / ideal[0, -1, 0])
              / np.log(ideal_t[2] / ideal_t[0]))
assert error_ideal < 0.04           # finite surface concentration remains
assert abs(time_power - 0.5) < 0.02

# Slow gold supply: the inverse-square law must disappear.
slow_r = 10.0
slow_t, slow = simulate(16 * HOUR, Di=BASE["Di"] * r / slow_r)
c_slow, d_slow = measure_diffusivity(slow_t, slow, 0.1, 0.8)
slope_slow = log_slope(c_slow, d_slow)
error_slow = worst(d_slow, d_unit * (1 + slow_r) / (c_slow + slow_r) ** 2)
assert abs(slope_slow) < 0.15 and error_slow < 0.04

# Dense dislocations hold CI at equilibrium: constant diffusivity.
dense_rho = 1e10
dense_t, dense = simulate(200.0, rho=dense_rho)
c_dense, d_dense = measure_diffusivity(dense_t, dense, 0.1, 0.8)
slope_dense = log_slope(c_dense, d_dense)
d_supply = BASE["Di"] * BASE["Ci"] / BASE["Cs"]
error_dense = worst(d_dense, d_supply)
assert abs(slope_dense) < 0.05 and error_dense < 0.05

# Active vacancies add a constant to the diffusivity.
vac_t, vac = simulate(HOUR, vacancies=1.0)
c_vac, d_vac = measure_diffusivity(vac_t, vac, 0.1, 0.9)
v = BASE["DV"] * BASE["CV"] / (BASE["DI"] * BASE["CI"])
error_vac = worst(d_vac, d_unit * ((1 + r) / (c_vac + r) ** 2 + v))
assert error_vac < 0.04
assert worst(d_vac, d_unit / c_vac**2) > 0.2   # the added term is visible

# A few dislocations: shift of the midplane concentration.
few_rho = (1e2, 1e3)
shifts = [simulate(HOUR, rho=q)[1][1, -1, 0] / s_mid - 1 for q in few_rho]
assert 0 < shifts[0] < shifts[1]

# Sizes of other neglected effects.
kT = const.k * TEMPERATURE
gap_eV, electron_mass, hole_mass = 0.75, 1.1, 1.15
intrinsic = (2 * (2 * np.pi * const.m_e * kT / const.h**2) ** 1.5
             * (electron_mass * hole_mass) ** 0.75
             * np.exp(-gap_eV * const.e / (2 * kT)) * 1e-6)
lattice_A, oxide_density = 5.43, 2.2
oxide_volume = 60.08 / oxide_density / const.N_A * 1e24
emitted_per_O = 0.5 * (oxide_volume / (lattice_A**3 / 8) - 1)
oxygen_loss = s_mid * BASE["Cs"] / emitted_per_O
drive_eV = kT / const.e * np.log(self_mid)

print(f"temperature: {TEMPERATURE:.0f} K")
print(f"wafer thickness: {THICKNESS * 1e4:.0f} um")
print(f"diffusion time: {HOUR:.0f} s")
for key, name in (("Cs", "Au_s"), ("CI", "I"), ("Ci", "Au_i"), ("CV", "V")):
    print(f"equilibrium concentration {name}: {BASE[key]:.1e} cm^-3")
for key, name in (("DI", "I"), ("Di", "Au_i"), ("DV", "V")):
    print(f"diffusivity {name}: {BASE[key]:.1e} cm^2/s")
print(f"capture radius: {CAPTURE_RADIUS * 1e8:.1f} angstrom")
print(f"r: {r:.2e} (no unit)")
print(f"D_I CI_eq/Cs_eq: {d_unit:.2e} cm^2/s")
print(f"lower bound sqrt(Cs_eq CI_eq): "
      f"{np.sqrt(BASE['Cs'] * BASE['CI']):.2e} cm^-3")
print(f"midplane Au_s, formula: {wafer_formula(HOUR) * BASE['Cs']:.3e} cm^-3")
print(f"midplane Au_s, full balances: {s_mid * BASE['Cs']:.3e} cm^-3")
print(f"midplane formula/full: {wafer_formula(HOUR) / s_mid:.3f}")
for z in (0.4, 0.8):
    place = 0.5 * THICKNESS * (1 - z)
    full = np.interp(place, depth, main[1, :, 0]) * BASE["Cs"]
    print(f"depth {place * 1e4:.0f} um, formula; full: "
          f"{wafer_formula(HOUR, z) * BASE['Cs']:.3e}; {full:.3e} cm^-3")
for c in (0.15, 0.3, 0.6):
    found = np.interp(c, c_main[::-1], d_main[::-1])
    print(f"D_eff at c={c:.2f}, 1/c^2 law; measured: "
          f"{d_unit / c**2:.3e}; {found:.3e} cm^2/s")
print(f"measured power of c, I-limited: {slope_main:.3f}")
print(f"largest error of general D_eff: {100 * error_main:.2f} %")
print(f"limiting-regime run, time: {ideal_time:.0f} s")
print(f"limiting-regime run, profile error: {100 * error_ideal:.2f} %")
print(f"limiting-regime run, power of time: {time_power:.3f}")
print(f"slow gold supply, r: {slow_r:.0f} (no unit)")
print(f"slow gold supply, power of c: {slope_slow:.3f}")
print(f"slow gold supply, D_eff error: {100 * error_slow:.2f} %")
print(f"dense dislocations, density: {dense_rho:.0e} cm^-2")
print(f"dense dislocations, power of c: {slope_dense:.3f}")
print(f"dense dislocations, predicted D: {d_supply:.2e} cm^2/s")
print(f"dense dislocations, D error: {100 * error_dense:.2f} %")
print(f"competing density 8/L^2: {8 / THICKNESS**2:.0f} cm^-2")
for q, shift in zip(few_rho, shifts):
    print(f"midplane shift at {q:.0f} cm^-2: {100 * shift:.1f} %")
print(f"vacancies, D_V CV_eq/(D_I CI_eq): {v:.2f} (no unit)")
print(f"vacancies, power of c: {log_slope(c_vac, d_vac):.3f}")
print(f"vacancies, error of summed D_eff: {100 * error_vac:.2f} %")
print(f"vacancies, midplane shift: {100 * (vac[1, -1, 0] / s_mid - 1):.1f} %")
print(f"gold supply, r/c at midplane: {100 * r / s_mid:.2f} %")
print(f"storage, CI/Cs at midplane: "
      f"{100 * self_mid * BASE['CI'] / (s_mid * BASE['Cs']):.2f} %")
print(f"I supersaturation at midplane: {self_mid:.1f} (no unit)")
print(f"clustering drive kT ln(c_I): {drive_eV:.3f} eV")
print(f"intrinsic carriers, rough: {intrinsic:.1e} cm^-3")
print(f"Cs_eq/intrinsic carriers: {BASE['Cs'] / intrinsic:.1e} (no unit)")
print(f"I emitted per precipitated O: {emitted_per_O:.2f} (no unit)")
print(f"O loss matching midplane gold: {oxygen_loss:.1e} cm^-3")
print("every check passed")
```

Output:

```
temperature: 1273 K
wafer thickness: 500 um
diffusion time: 3600 s
equilibrium concentration Au_s: 1.0e+16 cm^-3
equilibrium concentration I: 1.0e+12 cm^-3
equilibrium concentration Au_i: 1.0e+14 cm^-3
equilibrium concentration V: 1.0e+13 cm^-3
diffusivity I: 3.0e-06 cm^2/s
diffusivity Au_i: 3.0e-05 cm^2/s
diffusivity V: 3.0e-07 cm^2/s
capture radius: 5.0 angstrom
r: 1.00e-03 (no unit)
D_I CI_eq/Cs_eq: 3.00e-10 cm^2/s
lower bound sqrt(Cs_eq CI_eq): 1.00e+14 cm^-3
midplane Au_s, formula: 7.368e+14 cm^-3
midplane Au_s, full balances: 7.058e+14 cm^-3
midplane formula/full: 1.044
depth 150 um, formula; full: 8.454e+14; 8.088e+14 cm^-3
depth 50 um, formula; full: 1.675e+15; 1.554e+15 cm^-3
D_eff at c=0.15, 1/c^2 law; measured: 1.333e-08; 1.301e-08 cm^2/s
D_eff at c=0.30, 1/c^2 law; measured: 3.333e-09; 3.283e-09 cm^2/s
D_eff at c=0.60, 1/c^2 law; measured: 8.333e-10; 8.251e-10 cm^2/s
measured power of c, I-limited: -1.989
largest error of general D_eff: 1.50 %
limiting-regime run, time: 400 s
limiting-regime run, profile error: 1.87 %
limiting-regime run, power of time: 0.504
slow gold supply, r: 10 (no unit)
slow gold supply, power of c: -0.066
slow gold supply, D_eff error: 1.21 %
dense dislocations, density: 1e+10 cm^-2
dense dislocations, power of c: -0.001
dense dislocations, predicted D: 3.00e-07 cm^2/s
dense dislocations, D error: 1.13 %
competing density 8/L^2: 3200 cm^-2
midplane shift at 100 cm^-2: 1.4 %
midplane shift at 1000 cm^-2: 13.5 %
vacancies, D_V CV_eq/(D_I CI_eq): 1.00 (no unit)
vacancies, power of c: -1.773
vacancies, error of summed D_eff: 1.66 %
vacancies, midplane shift: 1.3 %
gold supply, r/c at midplane: 1.42 %
storage, CI/Cs at midplane: 1.98 %
I supersaturation at midplane: 14.0 (no unit)
clustering drive kT ln(c_I): 0.289 eV
intrinsic carriers, rough: 8.6e+18 cm^-3
Cs_eq/intrinsic carriers: 1.2e-03 (no unit)
I emitted per precipitated O: 0.63 (no unit)
O loss matching midplane gold: 1.1e+15 cm^-3
every check passed
```
